# How many independent thermal conductivities does each crystal system allow?

**Question.** I am setting up heat-flow models for hexagonal graphite and for wurtzite GaN. Fourier's law has a conductivity tensor with nine entries, and I would like to know how many of them I have to supply. Is the number fixed by the crystal system alone? Why should a sixfold axis make the whole basal plane isotropic, when it repeats directions at intervals of $\pi/3$ and says nothing about the directions in between? I would trust the answer more if it came out in two different ways.

---

## Answer

For a symmetric conductivity tensor the crystal system does fix the number:

| Crystal system | Independent components |
|---|---|
| cubic | 1 |
| hexagonal, trigonal, tetragonal | 2 |
| orthorhombic | 3 |
| monoclinic | 4 |
| triclinic | 6 |

Graphite and wurtzite GaN each need two: $k_a$ in the basal plane and $k_c$ along the $c$ axis.

### Conventions and a reduction

Fourier's law is $q_i=-\sum_j k_{ij}\,\partial_j T$ in Cartesian axes fixed to the crystal. The matrix $k$ is real, and I take $k=k^{\mathsf T}$, which leaves six components before crystal symmetry is used. Neumann's principle requires

$$k=R\,k\,R^{\mathsf T}$$

for every orthogonal matrix $R$ of the point group. "Number of independent components" means the dimension of the linear space of symmetric matrices that satisfy this condition.

A screw axis or glide plane combines $R$ with a translation. In a homogeneous medium $k$ does not depend on position, so the translation drops out and the point group suffices.

Inversion drops out too, because $(-R)k(-R)^{\mathsf T}=RkR^{\mathsf T}$. Each $R$ can therefore be replaced by the proper rotation $\det(R)\,R$. This replacement respects products, so it turns each point group into a group of rotations. A mirror becomes a half-turn about its normal, and the 32 point groups reduce to 11 rotation groups:

| System | Point groups → rotation group |
|---|---|
| triclinic | $C_1, C_i\to C_1$ |
| monoclinic | $C_2, C_s, C_{2h}\to C_2$ |
| orthorhombic | $D_2, C_{2v}, D_{2h}\to D_2$ |
| tetragonal | $C_4, S_4, C_{4h}\to C_4$; $\;D_4, C_{4v}, D_{2d}, D_{4h}\to D_4$ |
| trigonal | $C_3, S_6\to C_3$; $\;D_3, C_{3v}, D_{3d}\to D_3$ |
| hexagonal | $C_6, C_{3h}, C_{6h}\to C_6$; $\;D_6, C_{6v}, D_{3h}, D_{6h}\to D_6$ |
| cubic | $T, T_h\to T$; $\;O, T_d, O_h\to O$ |

Wurtzite GaN has point group $C_{6v}$ and hexagonal graphite has $D_{6h}$. Both lead to $D_6$.

### Derivation 1: follow the components under the generators

Put $z$ along the principal axis and rotate by $\phi$:

$$R=\begin{pmatrix}\cos\phi&-\sin\phi&0\\ \sin\phi&\cos\phi&0\\0&0&1\end{pmatrix},\qquad k'=RkR^{\mathsf T}.$$

Multiplying out gives $k'_{zz}=k_{zz}$ and $k'_{xx}+k'_{yy}=k_{xx}+k_{yy}$. The other four components mix in pairs:

$$k'_{xz}=\cos\phi\,k_{xz}-\sin\phi\,k_{yz},\qquad k'_{yz}=\sin\phi\,k_{xz}+\cos\phi\,k_{yz},$$

$$\tfrac12(k'_{xx}-k'_{yy})=\cos2\phi\;\tfrac12(k_{xx}-k_{yy})-\sin2\phi\;k_{xy},$$

$$k'_{xy}=\sin2\phi\;\tfrac12(k_{xx}-k_{yy})+\cos2\phi\;k_{xy}.$$

With $v=k_{xz}+ik_{yz}$ and $w=\tfrac12(k_{xx}-k_{yy})+ik_{xy}$ these four equations become two:

$$v'=e^{i\phi}v,\qquad w'=e^{2i\phi}w.$$

Invariance demands $v'=v$ and $w'=w$. Hence $v=0$ unless $e^{i\phi}=1$, and $w=0$ unless $e^{2i\phi}=1$. Now set $\phi=2\pi/n$, the generator of $C_n$.

- **$n=1$, triclinic.** Both $v$ and $w$ are free, so all 6 components remain.
- **$n=2$, monoclinic.** Here $e^{i\phi}=-1$ and $e^{2i\phi}=1$. Thus $v=0$ and $w$ is free, which leaves $k_{xx},k_{yy},k_{zz},k_{xy}$: 4 components.
- **$n\ge3$.** Neither factor equals 1, so $v=w=0$. This means $k_{xz}=k_{yz}=k_{xy}=0$ and $k_{xx}=k_{yy}$, that is, $k=\mathrm{diag}(k_a,k_a,k_c)$: 2 components.

The last case answers the question about directions in between. The in-plane anisotropy $w$ turns through twice the rotation angle. It returns to itself under a half-turn, but not under a rotation by $2\pi/n$ with $n\ge3$, so it must vanish. The in-plane block is then $k_a$ times the unit matrix, which is the same in every in-plane direction.

The remaining groups have further generators.

- **$D_2$, orthorhombic.** Add a half-turn about $x$, $\mathrm{diag}(1,-1,-1)$. It reverses the sign of $k_{xy}$, so $k_{xy}=0$ and 3 components remain.
- **$D_3,D_4,D_6$.** Add a half-turn about an axis in the plane. It maps $\mathrm{diag}(k_a,k_a,k_c)$ to itself, so the number stays 2.
- **$T$ and $O$, cubic.** The half-turns about $x$, $y$ and $z$ make $k$ diagonal, as for $D_2$. The threefold rotation about $[111]$ takes $x\to y\to z\to x$ and turns $\mathrm{diag}(k_{xx},k_{yy},k_{zz})$ into $\mathrm{diag}(k_{zz},k_{xx},k_{yy})$. The three entries are therefore equal. A multiple of the unit matrix is invariant under every rotation, so the extra rotations of $O$ remove nothing: 1 component.

### Derivation 2: count with traces, without solving for components

Let $D(R)$ be the linear map $k\mapsto RkR^{\mathsf T}$ on the six-dimensional space of symmetric matrices. For a finite rotation group $G$ with $|G|$ elements, form the average

$$P=\frac1{|G|}\sum_{R\in G}D(R).$$

Multiplying $P$ by any $D(S)$ with $S\in G$ merely reorders the sum, so $D(S)P=P$ and every $Pk$ is invariant. If $k$ is already invariant, $Pk=k$. Thus $P$ is a projector onto the invariant tensors, and the trace of a projector is the dimension of its image:

$$N=\operatorname{tr}P=\frac1{|G|}\sum_{R\in G}\chi(R),\qquad \chi(R)=\operatorname{tr}D(R).$$

To find $\chi$, take the eigenvectors $e_1,e_2,e_3$ of a rotation by $\phi$, with eigenvalues $\lambda=1,\,e^{i\phi},\,e^{-i\phi}$. The six matrices $e_ae_b^{\mathsf T}+e_be_a^{\mathsf T}$ with $a\le b$ form a basis of the complex symmetric matrices. Each is an eigenvector of $D(R)$ with eigenvalue $\lambda_a\lambda_b$. The six eigenvalues are $1,\,1,\,e^{\pm i\phi},\,e^{\pm2i\phi}$, so

$$\chi(\phi)=2+2\cos\phi+2\cos2\phi.$$

| Rotation angle | $0$ | $\pi$ | $2\pi/3$ | $\pi/2$ | $\pi/3$ |
|---|---|---|---|---|---|
| $\chi$ | 6 | 2 | 0 | 0 | 2 |

**Cyclic groups.** For $C_n$,

$$N(C_n)=\frac1n\sum_{m=0}^{n-1}\left[2+2\cos\frac{2\pi m}{n}+2\cos\frac{4\pi m}{n}\right].$$

By the geometric series, the first cosine sums to zero for $n\ge2$ and the second for $n\ge3$. When a cosine sum does not vanish, each of its terms is 1. This gives $N=6$ for $n=1$, $N=4$ for $n=2$, and $N=2$ for every $n\ge3$.

**Dihedral groups.** For $n\ge2$, $D_n$ consists of $C_n$ and $n$ more half-turns, each with $\chi=2$. Therefore

$$N(D_n)=\frac{n\,N(C_n)+2n}{2n}=\frac{N(C_n)}2+1,$$

which is 3 for $D_2$ and 2 for $D_3$, $D_4$ and $D_6$.

**Cubic groups.** $T$ has the identity, 3 half-turns and 8 rotations by $\pm2\pi/3$. $O$ adds 6 quarter-turns and 6 half-turns. Hence

$$N(T)=\frac{6+3\cdot2+8\cdot0}{12}=1,\qquad N(O)=\frac{6+9\cdot2+8\cdot0+6\cdot0}{24}=1.$$

The isotropy of the plane follows from the count. The matrices $\mathrm{diag}(k_a,k_a,k_c)$ are invariant under $C_n$ and form a two-dimensional space. For $n\ge3$ the invariant space has dimension two, so it contains no other matrices.

### What this means for GaN and graphite

One number cannot specify a tensor with two free components. A compiled lattice conductivity of wurtzite GaN is 210 W/(m K) at 300 K (Toher 2017). To build a model from it, assume that this value is the average of $\hat n\cdot k\hat n$ over all directions $\hat n$, which is

$$\bar k=\frac{2k_a+k_c}3.$$

A second datum is still needed. I take an assumed ratio $r=k_c/k_a=1.2$, so that

$$k_a=\frac{3\bar k}{2+r},\qquad k_c=rk_a.$$

The model then has $k_a=197$ W/(m K) and $k_c=236$ W/(m K). With $r=1$ the same average would give $k_a=k_c=\bar k$.

The second component also affects the direction of the flux. Let $-\nabla T$ make an angle $\theta$ with $c$, where $0<\theta<\pi/2$. The flux has components proportional to $k_a\sin\theta$ and $k_c\cos\theta$, so its angle $\psi$ from $c$ obeys

$$\tan\psi=\frac{k_a}{k_c}\tan\theta.$$

For $\theta=\pi/4$ the model flux is turned by 5.19° from $-\nabla T$ towards $c$. For a gradient in the basal plane, or along $c$, flux and $-\nabla T$ are parallel. Graphite has the same tensor form, with its own $k_a$ and $k_c$.

### What each route assumes

**Both routes** assume a local, linear Fourier law in a homogeneous crystal, Neumann's principle, and conditions that leave the point group intact. Both also used $k=k^{\mathsf T}$.

**Derivation 1** needs a set of generators and their orientation relative to the axes. It does not need the group to be finite: any rotation about $z$ whose angle is not a multiple of $\pi$ forces $v=w=0$. It delivers the form of the tensor along with the count.

**Derivation 2** needs a finite group and the angle of every rotation in it. It needs no choice of axes. By itself it delivers the count, and the form follows once enough invariant matrices have been named.

**Dropping $k=k^{\mathsf T}$** changes some counts. The antisymmetric part of $k$ is equivalent to a vector that proper rotations turn in the ordinary way. For $C_n$ with $n\ge2$ its component along the axis survives, so $C_3$, $C_4$ and $C_6$ would allow 3 components and $C_2$ would allow 5. For $C_1$ the whole vector survives, giving 9. In $D_n$, $T$ and $O$ no nonzero vector is invariant, so those counts stand. In Derivation 2 the same change replaces $\chi$ by $(1+2\cos\phi)^2$. Since GaN and graphite both lead to $D_6$, their two components follow even without assuming that $k$ is symmetric.